# Fowler–Nordheim Injection from a Monolayer and from a Bulk Electrode: verification in Python

```python
"""Fowler-Nordheim injection from a monolayer compared with a bulk electrode.

Result under test (Hartree atomic units, zero temperature, low-field limit):
  rate     Gamma = (kappa*A/m) exp(-A/(2 kappa)) exp(-B/F)
  gated    J2D   = (eps F/4 pi) Gamma (exp(x)-1)/x
  bulk     J3D   = D0 F^2 exp(-B/F) / (16 pi^2 Phi)
F: force in the oxide; Phi: barrier; m: oxide mass; kappa = sqrt(2 m Phi);
B = 2 kappa^3/(3 m); A: probability density of the zero-field level at the
injecting face; x: in-plane mass-mismatch parameter; D0: step factor.
The layer is a square well of width w, with field only on the oxide side.
"""
import numpy as np
import mpmath as mp
from scipy.constants import physical_constants as pc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import airy

barrier = 0.1
m = 0.5
width = 6.0
layer_mass = 0.25
eps = 4.0
bulk_fermi = 0.2
fields = [0.002, 0.001, 0.0005, 0.00025]

kappa = np.sqrt(2 * m * barrier)
B = 2 * kappa**3 / (3 * m)
k_in = brentq(lambda k: k * np.tan(k * width / 2) - kappa, 0.01, 0.5)
depth = (k_in**2 + kappa**2) / (2 * m)

# Closed forms for the layer
A = k_in**2 / (k_in**2 + kappa**2) / (width / 2 + 1 / kappa)
shift_length = A / (4 * kappa**2)
inside = 1 - A / kappa
step_layer = 4 * k_in * kappa / (k_in**2 + kappa**2)
attempt = k_in / (2 * m * (width + 2 / kappa))
prefactor = kappa * A / m
shift_factor = np.exp(-A / (2 * kappa))
inverse_mass_gap = inside * (1 / layer_mass - 1 / m)
subband_mass = 1 / (1 / m + inverse_mass_gap)
x = eps * kappa / 2 * inverse_mass_gap
disc_factor = np.expm1(x) / x


def zero_field_barrier(well_depth):
    """Distance of the lowest level below the barrier edge."""
    def mismatch(phi):
        k = np.sqrt(2 * m * (well_depth - phi))
        return k * np.tan(k * width / 2) - np.sqrt(2 * m * phi)
    return brentq(mismatch, 0.07, 0.13, xtol=1e-15)


def resonance(F, well_depth):
    """Exact outgoing-wave resonance: real energy and decay rate."""
    mp.mp.dps = 35 + int(B / F / np.log(10))
    force, mass, w = mp.mpf(F), mp.mpf(m), mp.mpf(width)
    s = mp.cbrt(2 * mass * force)

    def mismatch(E):
        q = mp.sqrt(-2 * mass * E)
        k = mp.sqrt(2 * mass * (E + well_depth))
        c, sn = mp.cos(k * w), mp.sin(k * w)
        left = (q * c - k * sn) / (c + q * sn / k)
        arg = -s * E / force
        wave = mp.airybi(arg) + 1j * mp.airyai(arg)
        slope = (mp.airybi(arg, derivative=1)
                 + 1j * mp.airyai(arg, derivative=1))
        return left + s * slope / wave

    guess = -mp.mpf(zero_field_barrier(well_depth) + shift_length * F)
    E = mp.findroot(mismatch, (guess, guess * mp.mpf('1.001')),
                    solver='secant', maxsteps=60)
    return float(mp.re(E)), float(-2 * mp.im(E))


def gated_current(F):
    """Sum exact decay rates over the occupied in-plane disc."""
    density = eps * F / (4 * np.pi)
    q2_max = 2 * np.pi * density
    nodes, weights = np.polynomial.legendre.leggauss(4)
    total = 0.0
    for node, weight in zip(nodes, weights):
        q2 = q2_max * (node + 1) / 2
        depth_q = depth + q2 / 2 * (1 / m - 1 / layer_mass)
        total += weight / 2 * resonance(F, depth_q)[1]
    return density * total


def bulk_current(F):
    """Integrate exact Airy transmission over the bulk supply."""
    nodes, weights = np.polynomial.legendre.leggauss(160)
    d = F / (2 * kappa)
    below = 20 * d * (nodes + 1)
    s = (2 * m * F)**(1 / 3)
    ai, aip, bi, bip = airy(s * (barrier + below) / F)
    size2 = ai**2 + bi**2
    slope = (-s * (ai * aip + bi * bip) / size2
             + 1j * s / (np.pi * size2))
    k = np.sqrt(2 * m * (bulk_fermi - below))
    transmission = 4 * k * slope.imag / np.abs(1j * k + slope)**2
    return m / (2 * np.pi**2) * 20 * d * np.sum(
        weights * below * transmission)


def rate_formula(F):
    return prefactor * shift_factor * np.exp(-B / F)


def gated_formula(F):
    return eps * F / (4 * np.pi) * rate_formula(F) * disc_factor


k_bulk = np.sqrt(2 * m * bulk_fermi)
step_bulk = 4 * k_bulk * kappa / (k_bulk**2 + kappa**2)


def bulk_formula(F):
    return step_bulk * F**2 * np.exp(-B / F) / (16 * np.pi**2 * barrier)


# Layer properties from quadrature and finite differences
half = width / 2
core = 2 * quad(lambda z: np.cos(k_in * z)**2, 0, half)[0]
edge = np.cos(k_in * half)**2
tails = 2 * quad(lambda z: edge * np.exp(-2 * kappa * z), 0, 60)[0]
assert abs(edge / (core + tails) / A - 1) < 1e-8
assert abs(core / (core + tails) / inside - 1) < 1e-8
h = 1e-4
slope_depth = (zero_field_barrier(depth + h)
               - zero_field_barrier(depth - h)) / (2 * h)
assert abs(slope_depth / inside - 1) < 1e-5
assert abs(attempt * step_layer / (kappa * edge / (core + tails) / m)
           - 1) < 1e-8

# Exact results at all fields
levels, rates = zip(*[resonance(F, depth) for F in fields])
gated = [gated_current(F) for F in fields]
bulk = [bulk_current(F) for F in fields]
ratio_rate = [r / rate_formula(F) for r, F in zip(rates, fields)]
ratio_gated = [j / gated_formula(F) for j, F in zip(gated, fields)]
ratio_bulk = [j / bulk_formula(F) for j, F in zip(bulk, fields)]


def low_field(values):
    """Remove the correction linear in F using the two lowest fields."""
    return 2 * values[-1] - values[-2]


def field_power(values):
    """Local power of F after removing exp(-B/F), at lowest fields."""
    logs = [np.log(v) + B / F for v, F in zip(values, fields)]
    return (logs[-2] - logs[-1]) / np.log(fields[-2] / fields[-1])


shifts = [-(E + barrier) / F for E, F in zip(levels, fields)]
powers = [field_power(v) for v in (rates, gated, bulk)]
limits = [low_field(v) for v in (ratio_rate, ratio_gated, ratio_bulk)]

# A conventional plot of ln(J/F^2) against 1/F, using exact currents
apparent_B = -((np.log(gated[1] / fields[1]**2)
                - np.log(gated[0] / fields[0]**2))
               / (1 / fields[1] - 1 / fields[0]))
predicted_B = B - (np.log(fields[0] / fields[1])
                   / (1 / fields[1] - 1 / fields[0]))
apparent_barrier = barrier * (apparent_B / B)**(2 / 3)

field_unit = pc['atomic unit of electric field'][0] * 1e-9
time_unit = pc['atomic unit of time'][0]
bohr_cm = pc['Bohr radius'][0] * 100
current_unit = pc['atomic unit of current'][0] / bohr_cm**2
hartree_eV = pc['Hartree energy in eV'][0]
F0 = fields[0]
n0 = eps * F0 / (4 * np.pi)

print(f"barrier Phi = {barrier:.3f} hartree = {barrier*hartree_eV:.3f} eV")
print(f"oxide mass m = {m:.3f} electron masses")
print(f"layer width w = {width:.2f} bohr")
print(f"in-plane layer mass m_l = {layer_mass:.3f} electron masses")
print(f"oxide permittivity eps = {eps:.2f} (relative)")
print(f"bulk Fermi energy = {bulk_fermi:.3f} hartree")
print(f"kappa = {kappa:.5f} 1/bohr")
print(f"inner wave number k = {k_in:.5f} 1/bohr")
print(f"well depth = {depth:.5f} hartree")
print(f"face density A = {A:.5f} 1/bohr")
print(f"probability inside P = {inside:.4f}")
print(f"level shift length p = {shift_length:.4f} bohr")
print(f"attempt rate nu = {attempt:.5f} a.u.")
print(f"layer step factor D0 = {step_layer:.4f}")
print(f"kappa*A/m = {prefactor:.5f} a.u.")
print(f"shift factor exp(-A/2kappa) = {shift_factor:.4f}")
print(f"subband mass m_c = {subband_mass:.4f} electron masses")
print(f"mass parameter x = {x:.4f}; disc factor = {disc_factor:.4f}")
print(f"B = {B:.6f} a.u. of field = {B*field_unit:.3f} V/nm")
print(f"bulk step factor D0 = {step_bulk:.4f}")
print("exact/formula ratios: F (a.u.), rate, gated J, bulk J")
for i, F in enumerate(fields):
    print(f"  {F:.5f}  {ratio_rate[i]:.5f}  {ratio_gated[i]:.5f}"
          f"  {ratio_bulk[i]:.5f}")
print("extrapolated ratios, rate/gated/bulk: "
      + " ".join(f"{v:.5f}" for v in limits))
print("field powers, rate/gated/bulk: "
      + " ".join(f"{v:.4f}" for v in powers))
print(f"extrapolated exact shift length = {low_field(shifts):.5f} bohr")
print(f"example field F = {F0:.4f} a.u. = {F0*field_unit:.4f} V/nm")
print(f"B/F = {B/F0:.4f}")
print(f"bulk energy width d = {F0/(2*kappa):.6f} hartree")
print(f"sheet density = {n0:.4e} bohr^-2 = {n0/bohr_cm**2:.4e} cm^-2")
print(f"channel Fermi energy = {np.pi*n0/subband_mass:.5f} hartree")
print(f"rate, formula = {rate_formula(F0):.4e} a.u.")
print(f"rate, exact = {rates[0]:.4e} a.u. = {rates[0]/time_unit:.4e} 1/s")
print(f"lifetime, exact = {time_unit/rates[0]:.4e} s")
print(f"gated J, formula = {gated_formula(F0):.4e} a.u.")
print(f"gated J, exact = {gated[0]:.4e} a.u."
      f" = {gated[0]*current_unit:.4e} A/cm^2")
print(f"bulk J, formula = {bulk_formula(F0):.4e} a.u.")
print(f"bulk J, exact = {bulk[0]:.4e} a.u."
      f" = {bulk[0]*current_unit:.4e} A/cm^2")
print(f"gated/bulk current ratio, exact = {gated[0]/bulk[0]:.2f}")
print(f"apparent B from ln(J/F^2), exact J = {apparent_B:.6f} a.u.")
print(f"apparent B, predicted = {predicted_B:.6f} a.u.")
print(f"apparent barrier = {apparent_barrier:.5f} hartree")

# Remaining deviations are second order in F after extrapolation
assert abs(limits[0] - 1) < 3e-3
assert abs(limits[1] - 1) < 5e-3
assert abs(limits[2] - 1) < 1e-2
assert abs(low_field(shifts) / shift_length - 1) < 5e-3
# Local powers retain a correction linear in F
for found, expected in zip(powers, (0, 1, 2)):
    assert abs(found - expected) < 0.1
# Finite-field corrections to the current also alter the plotted slope
assert abs(apparent_B / predicted_B - 1) < 1e-2
assert apparent_B < B
print("verified")
```

It prints:

```
barrier Phi = 0.100 hartree = 2.721 eV
oxide mass m = 0.500 electron masses
layer width w = 6.00 bohr
in-plane layer mass m_l = 0.250 electron masses
oxide permittivity eps = 4.00 (relative)
bulk Fermi energy = 0.200 hartree
kappa = 0.31623 1/bohr
inner wave number k = 0.28128 1/bohr
well depth = 0.17912 hartree
face density A = 0.07168 1/bohr
probability inside P = 0.7733
level shift length p = 0.1792 bohr
attempt rate nu = 0.02282 a.u.
layer step factor D0 = 1.9864
kappa*A/m = 0.04533 a.u.
shift factor exp(-A/2kappa) = 0.8929
subband mass m_c = 0.2820 electron masses
mass parameter x = 0.9782; disc factor = 1.6966
B = 0.042164 a.u. of field = 21.681 V/nm
bulk step factor D0 = 1.8856
exact/formula ratios: F (a.u.), rate, gated J, bulk J
  0.00200  0.99102  0.97796  0.96780
  0.00100  0.99577  0.98933  0.98342
  0.00050  0.99794  0.99474  0.99158
  0.00025  0.99898  0.99739  0.99575
extrapolated ratios, rate/gated/bulk: 1.00003 1.00004 0.99993
field powers, rate/gated/bulk: -0.0015 0.9962 1.9939
extrapolated exact shift length = 0.17917 bohr
example field F = 0.0020 a.u. = 1.0284 V/nm
B/F = 21.0819
bulk energy width d = 0.003162 hartree
sheet density = 6.3662e-04 bohr^-2 = 2.2734e+13 cm^-2
channel Fermi energy = 0.00709 hartree
rate, formula = 2.8279e-11 a.u.
rate, exact = 2.8025e-11 a.u. = 1.1586e+06 1/s
lifetime, exact = 8.6311e-07 s
gated J, formula = 3.0545e-14 a.u.
gated J, exact = 2.9872e-14 a.u. = 7.0657e+00 A/cm^2
bulk J, formula = 3.3370e-16 a.u.
bulk J, exact = 3.2296e-16 a.u. = 7.6391e-02 A/cm^2
gated/bulk current ratio, exact = 92.49
apparent B from ln(J/F^2), exact J = 0.040754 a.u.
apparent B, predicted = 0.040777 a.u.
apparent barrier = 0.09776 hartree
verified
```
